# Short-range Coulomb exchange energy of the relativistic electron gas: a numerical check

```python
"""Short-range (erfc) Coulomb exchange of the no-pair relativistic electron gas.
eps = -(3kF/4pi) F(m,beta), F = sum_j F_j(m) beta^(2j), m = mu/kF, beta = kF/c.
Tests: spinor trace (diagonalisation), Fourier transform and moments (quadrature),
F_j against a Cauchy contour of the defining integral, mu->0 and mu->inf limits."""
import numpy as np, sympy as sp, mpmath as mp
from scipy.constants import fine_structure
from scipy.integrate import quad
from scipy.special import erfc
mp.mp.dps = 60
c = 1/fine_structure
Q = sp.Rational
NMAX = 10

# 1. spin-summed overlap from the diagonalised Dirac Hamiltonian
sig = [np.array(s, complex) for s in ([[0,1],[1,0]], [[0,-1j],[1j,0]], [[1,0],[0,-1]])]
alpha = [np.kron(sig[0], s) for s in sig]
bet = np.kron(sig[2], np.eye(2))
def spinors(k):
    return np.linalg.eigh(c*sum(k[i]*alpha[i] for i in range(3)) + c*c*bet)[1][:, 2:]
rng = np.random.default_rng(1)
for _ in range(20):
    k1, k2 = rng.normal(size=3)*c, rng.normal(size=3)*c
    e1, e2 = np.sqrt(1+k1@k1/c**2), np.sqrt(1+k2@k2/c**2)
    T = np.sum(abs(spinors(k1).conj().T@spinors(k2))**2)
    assert abs(T-(1+(1+k1@k2/c**2)/(e1*e2))) < 1e-11
    assert abs(T-((e1+e2)**2-(k1-k2)@(k1-k2)/c**2)/(2*e1*e2)) < 1e-11
# 2. Fourier transform of erfc(mu r)/r
for q, mu in ((0.3, 0.4), (2.0, 0.7), (5.0, 2.0)):
    num = 4*np.pi/q*quad(lambda r: erfc(mu*r)*np.sin(q*r), 0, 10/mu, limit=300)[0]
    assert abs(num/(4*np.pi/q**2*-np.expm1(-q*q/(4*mu*mu)))-1) < 1e-8

def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return a+(b-a)*(x+1)/2, w*(b-a)/2

def eps_definition(kF, mu, z, n=48):
    """Defining 6D integral in (k1,k2,cos), z = 1/c^2 (may be complex)."""
    k, wk = gauss(n, 0, kF); x, wx = gauss(n, -1, 1)
    k1, k2, x3 = k[:, None, None], k[None, :, None], x[None, None, :]
    q2 = (k1-k2)**2+2*k1*k2*(1-x3)
    w = 4*np.pi/q2*-np.expm1(-q2/(4*mu*mu))
    T = 1+(1+z*k1*k2*x3)/(np.sqrt(1+z*k1**2)*np.sqrt(1+z*k2**2))
    I = 8*np.pi**2*np.einsum('i,j,l,ijl->', wk*k*k, wk*k*k, wx, w*T)
    return -I/(2*np.pi)**6/(2*kF**3/(3*np.pi**2))

def F_lens(m, b, n=40):
    """F exact in beta by quadrature over the lens (works down to m = 0)."""
    edges = sorted(set([0.0, 2.0]+[min(2.0, f*m) for f in (2, 5, 12)]))
    t, wt = gauss(n, 0, 1); tot = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        y, wy = gauss(n, lo, hi)
        a = y[:, None, None]/2
        s = a+(1-a)*t[None, :, None]
        u = s*s+(1-s*s)*t[None, None, :]
        e1, e2 = np.sqrt(1+b*b*u), np.sqrt(1+b*b*(u-4*a*(s-a)))
        T = ((e1+e2)**2-4*b*b*a*a)/(2*e1*e2)
        g = np.einsum('j,l,ijl->i', wt, wt, (1-a)*(1-s*s)*T)
        tot += np.sum(wy*g*(-np.expm1(-y*y/(4*m*m)) if m > 0 else 1.0))
    return tot
for m_, b_ in ((0.5, 0.5), (1.5, 2.0)):
    assert abs(F_lens(m_, b_)+4*np.pi/3*eps_definition(1.0, m_, b_*b_)) < 1e-11

# 3. exact polynomials g_j(y), stored as {power: coefficient}
u, s, a, y, m, R, E, t, z = sp.symbols('u s a y m R E t z')
P3 = lambda e: sp.Poly(e, u, s, a, domain='QQ')
U, V = P3(u), P3(u-4*a*(s-a)); D = P3(u-2*a*(s-a)-2*a*a)   # D = x1.x2
bn = [sp.binomial(-Q(1, 2), i) for i in range(NMAX+3)]
S = [sum((U**i*V**(j-i)*(bn[i]*bn[j-i]) for i in range(j+1)), P3(0)) for j in range(NMAX+1)]
g = []
for j in range(NMAX+1):
    Tj = S[0]+P3(1) if j == 0 else S[j]+D*S[j-1]
    d = {}
    for (i, l, k), cf in Tj.terms():
        for pw, sg in ((l, 1), (l+2*i+2, -1)):
            w_ = sg*cf/((i+1)*(pw+1))
            d[k] = d.get(k, 0)+w_
            d[k+pw+1] = d.get(k+pw+1, 0)-w_
    g.append({p: cf/2**p for p, cf in d.items() if cf != 0})
gy = lambda j: sum(cf*y**p for p, cf in g[j].items())
assert sp.expand(gy(0)-(Q(4, 3)-y+y**3/12)) == 0 and sp.expand(gy(1)+y*y*gy(0)/4) == 0
assert sp.expand(gy(2)-(4*y**2/15-3*y**3/8+y**4/4-y**5/12+3*y**7/640)) == 0

def moments(mm, RR, EE, pmax, simp=lambda e: e):
    J = [mm*RR, 2*mm**2*(1-EE)]
    for p in range(2, pmax+1):
        J.append(simp(2*mm**2*((p-1)*J[p-2]-2**(p-1)*EE)))
    return J
def Jnum(mm):
    mm = mp.mpf(mm)
    return moments(mm, mp.sqrt(mp.pi)*mp.erf(1/mm), mp.exp(-1/mm**2), 2*NMAX+3)
for p in (0, 1, 4, 7):
    assert abs(Jnum(0.8)[p]-quad(lambda v: v**p*np.exp(-v*v/(4*0.64)), 0, 2)[0]) < 1e-10
def Fcoef(mm):
    mp.mp.dps = 120          # closed forms cancel strongly at large m
    J = Jnum(mm)
    out = [sum(mp.mpf(cf.p)/cf.q*(mp.mpf(2)**(p+1)/(p+1)-J[p]) for p, cf in gj.items()) for gj in g]
    mp.mp.dps = 60
    return out
Js = moments(m, R, E, 15, sp.expand)
Fs = [sp.expand(sum(cf*(Q(2**(p+1), p+1)-Js[p]) for p, cf in g[j].items())) for j in range(7)]
hand = [1-Q(4, 3)*m*(R-3*m/2+m**3/2+(m-m**3/2)*E),
        -Q(1, 9)+Q(2, 3)*m**3*(R-3*m+2*m**3+(m-2*m**3)*E),
        Q(13, 180)-m**3*((Q(8, 15)+3*m*m)*R-3*m-16*m**3/3+18*m**5/5
                         + (8*m/15+26*m**3/15-18*m**5/5)*E)]
assert all(sp.expand(Fs[j]-hand[j]) == 0 for j in range(3))
# 4. each F_j from a Cauchy contour in beta^2 of the defining integral
N, r = 24, 0.4
ph = np.exp(2j*np.pi*np.arange(N)/N)
for m_ in (0.5, 2.0):
    vals = np.array([-4*np.pi/3*eps_definition(1.0, m_, r*p) for p in ph])
    Fc = Fcoef(m_)
    for j in range(5):
        assert abs(np.mean(vals*ph**(-j))/r**j-float(Fc[j])) < 1e-9
# 5. both limits order by order, exact rationals
eta = sum(sp.binomial(Q(1, 2), k)*z**k for k in range(11))
A = sum(bn[k]*z**k/(2*k+1) for k in range(11))              # asinh(beta)/beta
L = sum(-(-z)**k/k for k in range(1, 11))
phis = sp.expand(Q(5, 6)+1/(3*z)+2*eta*A/3-(1+z)**2*L/(3*z*z)-(eta-A)**2/(2*z))
cons = sp.expand((1+9*sp.expand((eta-A)/(2*z))**2)/18)
hs = sp.expand(-Q(2, 3)+sum((-z)**k*(Q(1, 4*k+2)+Q(1, 6)) for k in range(9)))
Rt = sum(2*(-1)**k*t**(2*k+1)/(sp.factorial(k)*(2*k+1)) for k in range(12))
Et = sum((-t*t)**k/sp.factorial(k) for k in range(12))
for j in range(7):
    small = sp.expand(Fs[j].subs(E, 0))
    assert small.subs(m, 0) == phis.coeff(z, j)
    assert small.coeff(m, 3) == -2*R*hs.coeff(z, j)
    if j > 0:
        assert small.coeff(m, 1) == 0 and small.coeff(m, 2) == 0
    big = sp.expand(Fs[j].subs({m: 1/t, R: Rt, E: Et}))
    assert all(big.coeff(t, k) == 0 for k in range(-18, 2)) and big.coeff(t, 2) == cons.coeff(z, j)
print("F_j(m=0), j=0..3:", [str(phis.coeff(z, j)) for j in range(4)])
print("m^2 F_j (m->inf), j=0..3:", [str(cons.coeff(z, j)) for j in range(4)])
print("h_j, j=0..3:", [str(hs.coeff(z, j)) for j in range(4)])
print("g3(y) =", gy(3))
# 6. limits at finite beta
def Phi(b):
    e, ah = mp.sqrt(1+b*b), mp.asinh(b)
    return mp.mpf(5)/6+1/(3*b*b)+2*e*ah/(3*b)-2*e**4*mp.log(e)/(3*b**4)-(e/b-ah/b**2)**2/2
Pf = lambda b: (b*mp.sqrt(1+b*b)-mp.asinh(b))/(2*b**3)
hf = lambda b: -mp.mpf(2)/3+mp.atan(b)/(2*b)+1/(6*(1+b*b))
small_mu = lambda x, b: Phi(b)-4*mp.sqrt(mp.pi)*x/3+2*x*x-2*mp.sqrt(mp.pi)*hf(b)*x**3
al = mp.mpf('0.9'); Sh, Ch = mp.sinh(al), mp.cosh(al)
inner = mp.quad(lambda d: Sh*mp.sinh(al-d)*(Ch+mp.cosh(al-d))**2*mp.log(
    (Sh+mp.sinh(al-d))/(2*mp.cosh(al-d/2)*mp.sinh(d/2))), [0, al])
dW = 2*(Sh**2*(al/2+7*Sh*Ch/2+4*Ch**2*al)-4*Sh*Ch**3*mp.log(Ch))/3
W = lambda x: mp.sinh(x)**4*Phi(mp.sinh(x))+mp.sinh(x)**6*Pf(mp.sinh(x))**2
assert abs(inner-dW) < 1e-20 and abs(mp.diff(W, al)-dW) < 1e-20
for b_ in (0.5, 2.0):
    B = mp.mpf(b_)
    assert abs(F_lens(0, b_)-Phi(B)) < 1e-11
    assert abs(Pf(B)-mp.quad(lambda x: x*x/mp.sqrt(1+B*B*x*x), [0, 1])) < 1e-30
    rs = [F_lens(x, b_)-small_mu(mp.mpf(x), B) for x in (0.02, 0.01)]
    rl = [-4*np.pi/3*eps_definition(1.0, x, b_*b_)*x*x-(1+9*Pf(B)**2)/18 for x in (20., 40.)]
    print(f"beta={b_}: error ratio small-mu {float(rs[0]/rs[1]):.2f} (16), large-mu {float(rl[0]/rl[1]):.3f} (4)")
    # the next order shifts the ratios by O(m) and O(1/m^2)
    assert abs(rs[0]/rs[1]/16-1) < 0.06 and abs(rl[0]/rl[1]/4-1) < 0.01

# 7. worked example: hydrogenic 1s pair at a Z = 28 nucleus
Z = 28; n = 2*Z**3/np.pi; kF = (3*np.pi**2*n)**(1/3); b = kF/c; B = mp.mpf(b)
pre = -3*kF/(4*np.pi)
print(f"c = {c:.6f} a.u., Z = {Z}, n = {n:.2f} bohr^-3, kF = {kF:.5f} bohr^-1")
print(f"beta = {b:.6f}, beta^2 = {b*b:.6f}, eta = {np.sqrt(1+b*b):.6f}, asinh(beta) = {np.arcsinh(b):.6f}")
print(f"-3kF/4pi = {pre:.6f} hartree, Phi = {float(Phi(B)):.8f}, eps^C(mu=0) = {pre*float(Phi(B)):.6f} hartree")
print(f"h = {float(hf(B)):.8f}, 3P = {float(3*Pf(B)):.8f}, (1+9P^2)/2 = {float((1+9*Pf(B)**2)/2):.8f}")
for mu in (0.4, 40.0, 400.0):
    m_ = mu/kF; Fc = Fcoef(m_); ex = F_lens(m_, b)
    part = [float(sum(Fc[i]*B**(2*i) for i in range(j+1))) for j in range(NMAX+1)]
    assert abs(part[-1]-ex) < abs(Fc[-1]*B**(2*NMAX))
    if mu > 1:
        assert abs(pre*ex-eps_definition(kF, mu, 1/c**2)) < 1e-10
    print(f"--- mu = {mu} bohr^-1, m = {m_:.6f}")
    print("F0,F1,F2,F3 =", " ".join(f"{float(x):.8e}" for x in Fc[:4]))
    print("sums to j=0,1,2,3,10 =", " ".join(f"{part[j]:.8e}" for j in (0, 1, 2, 3, 10)))
    print(f"exact F = {ex:.8e}, F/F0 = {ex/part[0]:.6f}")
    print(f"eps exact = {pre*ex:.7f}, to c^-4 = {pre*part[2]:.7f}, nonrel = {pre*part[0]:.7f} hartree")
    if mu < 1:
        print(f"mu/sqrt(pi) = {mu/np.sqrt(np.pi):.6f}, 3mu^2/(2pi kF) = {3*mu*mu/(2*np.pi*kF):.6f} hartree")
        print(f"small-mu formula eps = {pre*float(small_mu(mp.mpf(m_), B)):.7f} hartree")
        assert abs(small_mu(mp.mpf(m_), B)-ex) < 3*m_**4
    if mu > 100:
        lim = -np.pi*n/(8*mu*mu)*float(1+9*Pf(B)**2)
        print(f"contact-limit eps = {lim:.7f} hartree, exact/limit = {pre*ex/lim:.5f}")
        assert abs(pre*ex/lim-1) < 0.3/m_**2
# 8. outside the radius of convergence
Fc = Fcoef(0.5); ex = F_lens(0.5, 2.0)
pn, qd = mp.pade(Fc, 5, 5)
pade = float(mp.polyval(pn[::-1], 4)/mp.polyval(qd[::-1], 4))
part = [float(sum(Fc[i]*4**i for i in range(j+1))) for j in (2, 6, 10)]
print("--- beta = 2, m = 0.5: sums to j=2,6,10 =", " ".join(f"{x:.4f}" for x in part))
print(f"[5/5] Pade F = {pade:.7f}, exact F = {ex:.7f}")
assert abs(pade/ex-1) < 1e-3 and abs(part[-1]-ex) > 10
print("ALL CHECKS PASSED")
```

Running it gives:

```
F_j(m=0), j=0..3: ['1', '-1/9', '13/180', '-163/3150']
m^2 F_j (m->inf), j=0..3: ['1/9', '-1/30', '4/175', '-16/945']
h_j, j=0..3: ['0', '-1/3', '4/15', '-5/21']
g3(y) = -41*y**9/26880 + 3*y**7/64 - 5*y**6/24 + 11*y**5/24 - 3*y**4/5 + y**3/2 - 5*y**2/21
beta=0.5: error ratio small-mu 16.03 (16), large-mu 3.999 (4)
beta=2.0: error ratio small-mu 16.29 (16), large-mu 3.999 (4)
c = 137.035999 a.u., Z = 28, n = 13975.08 bohr^-3, kF = 74.51752 bohr^-1
beta = 0.543781, beta^2 = 0.295697, eta = 1.138287, asinh(beta) = 0.520024
-3kF/4pi = -17.789748 hartree, Phi = 0.97236605, eps^C(mu=0) = -17.298147 hartree
h = -0.08007933, 3P = 0.92311598, (1+9P^2)/2 = 0.92607156
--- mu = 0.4 bohr^-1, m = 0.005368
F0,F1,F2,F3 = 9.87371903e-01 -1.11110930e-01 7.22220785e-02 -5.17459045e-02
sums to j=0,1,2,3,10 = 9.87371903e-01 9.54516693e-01 9.60831570e-01 9.59493687e-01 9.59738012e-01
exact F = 9.59737997e-01, F/F0 = 0.972013
eps exact = -17.0734971, to c^-4 = -17.0929515, nonrel = -17.5650974 hartree
mu/sqrt(pi) = 0.225676, 3mu^2/(2pi kF) = 0.001025 hartree
small-mu formula eps = -17.0734971 hartree
--- mu = 40.0 bohr^-1, m = 0.536787
F0,F1,F2,F3 = 2.52816755e-01 -6.33103686e-02 4.22148677e-02 -3.06714069e-02
sums to j=0,1,2,3,10 = 2.52816755e-01 2.34096045e-01 2.37787184e-01 2.36994179e-01 2.37140074e-01
exact F = 2.37140065e-01, F/F0 = 0.937992
eps exact = -4.2186620, to c^-4 = -4.2301741, nonrel = -4.4975464 hartree
--- mu = 400.0 bohr^-1, m = 5.367865
F0,F1,F2,F3 = 3.83617824e-03 -1.14829410e-03 7.87091041e-04 -5.82867698e-04
sums to j=0,1,2,3,10 = 3.83617824e-03 3.49663069e-03 3.56545152e-03 3.55038155e-03 3.55318707e-03
exact F = 3.55318688e-03, F/F0 = 0.926231
eps exact = -0.0632103, to c^-4 = -0.0634285, nonrel = -0.0682446 hartree
contact-limit eps = -0.0635285 hartree, exact/limit = 0.99499
--- beta = 2, m = 0.5: sums to j=2,6,10 = 0.7276 52.0546 7401.6214
[5/5] Pade F = 0.1980553, exact F = 0.1980545
ALL CHECKS PASSED
```
